# The Hiller-Sucher-Feinberg identity for the contact density: a numerical check

```python
"""Test of the Hiller-Sucher-Feinberg identity (Hartree atomic units):
    <delta(r1)> = (1/(2 pi)) < dV/dr - L^2/r^3 >
for a bound eigenfunction of H = -1/2 sum_j Laplacian_j + V.
r: distance of electron 1 from the chosen point; L: its angular momentum
about that point; V: total potential; D = d/dr + 1/r.
For a trial function phi, 2 Re <D phi|(H-E) phi> must be added to
<dV/dr - L^2/r^3> to recover 2 pi |phi(0)|^2.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from sympy.physics.hydrogen import R_nl

pi = np.pi


def integrate(function, edges):
    """Adaptive quadrature over consecutive intervals."""
    return sum(quad(function, a, b, epsabs=1e-12, epsrel=1e-11, limit=200)[0]
               for a, b in zip(edges[:-1], edges[1:]))


# Commutator [H, D] = L^2/r^3 - dV/dr, in Cartesian coordinates
x, y, z = sp.symbols("x y z", real=True)
xyz = (x, y, z)
radius = sp.sqrt(x**2 + y**2 + z**2)
potential = -1 / radius + x * y + z**3 / 5
sample = (1 + x + 2 * z**2 + y * z) * sp.exp(-x**2 / 3 - y**2 / 2 - z / 4)


def radial_derivative(f):
    return sum(q * sp.diff(f, q) for q in xyz) / radius


def apply_D(f):
    return radial_derivative(f) + f / radius


def apply_H(f):
    return -sum(sp.diff(f, q, 2) for q in xyz) / 2 + potential * f


def apply_L_squared(f):
    total = 0
    for a, b in ((y, z), (z, x), (x, y)):
        once = a * sp.diff(f, b) - b * sp.diff(f, a)
        total -= a * sp.diff(once, b) - b * sp.diff(once, a)
    return total


point = {x: sp.Rational(3, 5), y: sp.Rational(-7, 10), z: sp.Rational(9, 10)}
left = apply_H(apply_D(sample)) - apply_D(apply_H(sample))
right = (apply_L_squared(sample) / radius**3
         - radial_derivative(potential) * sample)
left_value = float(sp.N(left.subs(point), 30))
right_value = float(sp.N(right.subs(point), 30))
assert abs(left_value - right_value) < 1e-11
print("Commutator acting on a sample function at one point (a.u.)")
print(f"  [H,D]f = {left_value:.8f}   (L^2/r^3 - dV/dr)f = {right_value:.8f}")

# Hydrogen eigenstates
r = sp.symbols("r", positive=True)
print("Hydrogen: <dV/dr>, <L^2/r^3> (a.u.); identity, direct (bohr^-3)")
for n, l in ((1, 0), (2, 0), (3, 0), (2, 1), (3, 1)):
    radial_expr = sp.simplify(R_nl(n, l, r, 1))
    radial = sp.lambdify(r, radial_expr, "numpy")
    edges = [0, 1, 5, 20, 90]
    force = integrate(lambda t: radial(t)**2, edges)
    angular = 0.0
    if l > 0:
        angular = l * (l + 1) * integrate(lambda t: radial(t)**2 / t, edges)
    identity = (force - angular) / (2 * pi)
    direct = float(radial_expr.subs(r, 0))**2 / (4 * pi)
    assert abs(identity - direct) < 1e-9
    if (n, l) == (1, 0):
        assert abs(identity - 1 / pi) < 1e-9
        ground_identity = identity
    print(f"  {n}{'sp'[l]}: {force:.8f} {angular:.8f}"
          f" {abs(identity):.8f} {direct:.8f}")
bohr_in_angstrom = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"  1/pi = {1 / pi:.8f} bohr^-3")
print(f"  1s contact density = {ground_identity / bohr_in_angstrom**3:.5f}"
      " angstrom^-3")

# Surface term on a small sphere, hydrogen 2s
psi = R_nl(2, 0, r, 1) / sp.sqrt(4 * sp.pi)
chi = sp.diff(psi, r) + psi / r
surface_expr = 2 * sp.pi * r**2 * (psi * sp.diff(chi, r)
                                   - chi * sp.diff(psi, r))
psi_number = sp.lambdify(r, psi, "numpy")
limit = -2 * pi * float(psi.subs(r, 0))**2
print("Hydrogen 2s, sphere of radius eps (bohr) cut out (a.u.)")
for eps in (1.0, 0.1, 0.01, 0.001):
    surface = float(sp.N(surface_expr.subs(r, sp.Float(eps, 30)), 20))
    volume = -4 * pi * integrate(lambda t: psi_number(t)**2,
                                 [eps, 2, 10, 30, 80])
    assert abs(surface - volume) < 1e-9
    print(f"  eps={eps:g}: surface {surface:.8f}, outer volume {volume:.8f}")
assert abs(surface - limit) < 2 * 0.001
print(f"  limit -2 pi |psi(0)|^2 = {limit:.8f}")

# Two interacting electrons in a harmonic trap, exact ground state
omega = 0.5


def pair_function(q):
    distance = np.linalg.norm(q[:3] - q[3:])
    return (1 + distance / 2) * np.exp(-np.dot(q, q) / 4)


q0 = np.array([0.4, -0.3, 0.8, -0.5, 0.6, 0.1])
step = 1e-3
laplacian = sum((pair_function(q0 + step * e) - 2 * pair_function(q0)
                 + pair_function(q0 - step * e)) / step**2 for e in np.eye(6))
local_energy = (-laplacian / 2 / pair_function(q0)
                + omega**2 * np.dot(q0, q0) / 2
                + 1 / np.linalg.norm(q0[:3] - q0[3:]))
assert abs(local_energy - 2) < 1e-5  # finite-difference error is O(step^2)


def gauss(number, low, high):
    nodes, weights = np.polynomial.legendre.leggauss(number)
    return (low + (high - low) * (nodes + 1) / 2, weights * (high - low) / 2)


# r2 = r1 + s; mu is the cosine between s and r1; |s| = r12
r1, w1 = gauss(64, 0, 10)
s, ws = gauss(80, 0, 15)
mu, wm = gauss(56, -1, 1)
weight = 8 * pi**2 * w1[:, None, None] * ws[None, :, None] * wm
r1, s = r1[:, None, None], s[None, :, None]
gaussian_sq = np.exp(-(2 * r1**2 + s**2 + 2 * r1 * s * mu) / 2)
density = (1 + s / 2)**2 * gaussian_sq
norm = np.sum(weight * r1**2 * s**2 * density)
trap = np.sum(weight * r1**2 * s**2 * omega**2 * r1 * density) / norm
repulsion = np.sum(weight * r1**2 * mu * density) / norm
angular = np.sum(weight * r1 * s**2 * (1 - mu**2) / 4 * gaussian_sq) / norm
pair_identity = (trap + repulsion - angular) / (2 * pi)
pair_direct = 4 * pi * integrate(
    lambda t: t**2 * (1 + t / 2)**2 * np.exp(-t**2 / 2), [0, 3, 15]) / norm
assert abs(pair_identity - pair_direct) < 1e-9
assert angular > 1e-4 and abs(repulsion) > 1e-3
print(f"Two electrons in a trap, omega = {omega} hartree")
print(f"  local energy at one point = {local_energy:.6f} hartree")
print(f"  <trap part of dV/dr> = {trap:.8f} a.u.")
print(f"  <repulsion part of dV/dr> = {repulsion:.8f} a.u.")
print(f"  <L^2/r^3> = {angular:.8f} a.u.")
print(f"  <delta(r1)> identity = {pair_identity:.8f} bohr^-3")
print(f"  <delta(r1)> direct   = {pair_direct:.8f} bohr^-3")
print(f"  without L^2 term     = {(trap + repulsion) / (2 * pi):.8f} bohr^-3")


# Hydrogen ground state in s-type Gaussians
def solve_gaussians(exponents):
    total = exponents[:, None] + exponents[None, :]
    product = exponents[:, None] * exponents[None, :]
    overlap = (pi / total)**1.5
    hamiltonian = 3 * product / total * overlap - 2 * pi / total
    energies, vectors = eigh(hamiltonian, overlap)
    c = vectors[:, 0]
    inverse_square = c @ (2 * pi**1.5 / np.sqrt(total)) @ c
    return energies[0], c, inverse_square


def residual_term(exponents, c, energy):
    """2 <D phi|(H-E) phi> by radial quadrature."""
    def integrand(t):
        terms = c * np.exp(-exponents * t**2)
        phi = terms.sum()
        slope = np.sum(-2 * exponents * t * terms)
        lap = np.sum((4 * exponents**2 * t**2 - 6 * exponents) * terms)
        defect = -lap / 2 - phi / t - energy * phi
        return 8 * pi * t**2 * (slope + phi / t) * defect
    return integrate(integrand, [0, 0.05, 0.2, 1, 4, 10, 25])


best = minimize_scalar(lambda a: solve_gaussians(np.array([a]))[0],
                       bounds=(0.05, 2), method="bounded",
                       options={"xatol": 1e-10})
smallest, ratio = 0.06, 2.5
print(f"Gaussian hydrogen: optimized single exponent {best.x:.6f} bohr^-2")
print(f"  larger sets: {smallest} * {ratio}^k bohr^-2, k = 0..N-1")
print("  N, E (hartree); direct, identity, residual/(2pi) (bohr^-3);"
      " errors (%)")
for number in (1, 4, 7, 10):
    exponents = (np.array([best.x]) if number == 1
                 else smallest * ratio**np.arange(number))
    energy, c, inverse_square = solve_gaussians(exponents)
    direct = c.sum()**2
    identity = inverse_square / (2 * pi)
    residual = residual_term(exponents, c, energy) / (2 * pi)
    assert abs(direct - identity - residual) < 1e-8
    error_direct = 100 * (direct * pi - 1)
    error_identity = 100 * (identity * pi - 1)
    assert abs(error_identity) < abs(error_direct)
    print(f"  {number:2d} {energy:.8f} {direct:.6f} {identity:.6f}"
          f" {residual:.6f} {error_direct:.3f} {error_identity:.3f}")

print("every check passed")
```

Printed output:

```
Commutator acting on a sample function at one point (a.u.)
  [H,D]f = -1.23462548   (L^2/r^3 - dV/dr)f = -1.23462548
Hydrogen: <dV/dr>, <L^2/r^3> (a.u.); identity, direct (bohr^-3)
  1s: 2.00000000 0.00000000 0.31830989 0.31830989
  2s: 0.25000000 0.00000000 0.03978874 0.03978874
  3s: 0.07407407 0.00000000 0.01178926 0.01178926
  2p: 0.08333333 0.08333333 0.00000000 0.00000000
  3p: 0.02469136 0.02469136 0.00000000 0.00000000
  1/pi = 0.31830989 bohr^-3
  1s contact density = 2.14806 angstrom^-3
Hydrogen 2s, sphere of radius eps (bohr) cut out (a.u.)
  eps=1: surface -0.04598493, outer volume -0.04598493
  eps=0.1: surface -0.20471947, outer volume -0.20471947
  eps=0.01: surface -0.24504971, outer volume -0.24504971
  eps=0.001: surface -0.24950050, outer volume -0.24950050
  limit -2 pi |psi(0)|^2 = -0.25000000
Two electrons in a trap, omega = 0.5 hartree
  local energy at one point = 2.000000 hartree
  <trap part of dV/dr> = 0.43612813 a.u.
  <repulsion part of dV/dr> = -0.13485399 a.u.
  <L^2/r^3> = 0.02066944 a.u.
  <delta(r1)> identity = 0.04465963 bohr^-3
  <delta(r1)> direct   = 0.04465963 bohr^-3
  without L^2 term     = 0.04794927 bohr^-3
Gaussian hydrogen: optimized single exponent 0.282942 bohr^-2
  larger sets: 0.06 * 2.5^k bohr^-2, k = 0..N-1
  N, E (hartree); direct, identity, residual/(2pi) (bohr^-3); errors (%)
   1 -0.42441318 0.076448 0.180127 -0.103678 -75.983 -43.412
   4 -0.48423160 0.140560 0.243384 -0.102824 -55.842 -23.539
   7 -0.49964800 0.268850 0.312925 -0.044075 -15.538 -1.692
  10 -0.49999290 0.305732 0.317988 -0.012256 -3.951 -0.101
every check passed
```
